# How many valence electrons must a metallocene have?: a numerical check

```python
"""
Result under test: a parallel-ring metallocene has six low-lying orbitals,
three strongly metal-ring bonding (a1g and an e1g pair) and three mainly on
the rings and only weakly metal-ring bonding (a2u and an e1u pair). Above them
lie three weakly bonding or nearly nonbonding frontier orbitals (e2g pair and
a1g). Fifteen electrons fill the six and leave three electrons. If these are
restricted to the three frontier orbitals, they are unpaired (S = 3/2) when
the gap D = E(a1g) - E(e2g) obeys
  10B - R < D < 10B + R,  R = sqrt((14B+4C)^2 - (4B+C)^2).
B, C: Racah repulsion parameters. Energies in eV, zero at the metal d level.
V_*: metal-carbon couplings; alpha, beta: ring site energy and coupling.
theta: angle between the sandwich axis and a metal-carbon direction.
All parameters are round model values in the rough regime of vanadocene.
"""
from itertools import combinations, permutations
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq

# ---------------- model parameters ----------------
HEIGHT, RADIUS = 1.9, 1.2                 # angstrom
ALPHA, BETA = -2.0, -2.5
E_D, E_S, E_P = 0.0, 3.0, 5.0
V_PD_SIGMA, V_PD_PI = -1.6, 0.8
V_SP, V_PP_SIGMA, V_PP_PI = 1.5, 1.5, -0.5
RACAH_B, RACAH_C = 0.07, 0.30
ZETA, TEMPERATURE = 0.02, 400.0
OVERLAP_SCALE = 15.0                      # eV, overlap = -coupling / scale

# Real d functions are u.Q.u with traceless symmetric Q, trace(Q Q) = 1.
# Order: z2, xz, yz, xy, x2-y2
Q = np.zeros((5, 3, 3))
Q[0] = np.diag([-1, -1, 2]) / np.sqrt(6)
for index, (i, j) in zip((1, 2, 3), ((0, 2), (1, 2), (0, 1))):
    Q[index, i, j] = Q[index, j, i] = 1 / np.sqrt(2)
Q[4] = np.diag([1, -1, 0]) / np.sqrt(2)


def sandwich_matrix(twist=np.pi / 5, hop=1.0, v_sp=V_SP):
    """Basis: s, three p, five d, then five p-pi orbitals on each ring."""
    h = np.diag([E_S] + [E_P] * 3 + [E_D] * 5 + [ALPHA] * 10).astype(float)
    for ring, side in enumerate((1, -1)):
        for k in range(5):
            site = 9 + 5 * ring + k
            neighbour = 9 + 5 * ring + (k + 1) % 5
            h[site, neighbour] = h[neighbour, site] = BETA
            phi = 2 * np.pi * k / 5 + ring * twist
            u = np.array([RADIUS * np.cos(phi), RADIUS * np.sin(phi),
                          side * HEIGHT])
            u /= np.linalg.norm(u)
            a = np.array([0.0, 0.0, side])    # outward carbon p orbital
            au = a @ u
            column = [au * v_sp]
            for b in np.eye(3):
                bu = b @ u
                column.append(au * bu * V_PP_SIGMA
                              + (a @ b - au * bu) * V_PP_PI)
            for q in Q:
                uqu = u @ q @ u
                column.append(au * np.sqrt(1.5) * uqu * V_PD_SIGMA
                              + np.sqrt(2) * (a @ q @ u - au * uqu) * V_PD_PI)
            h[:9, site] = h[site, :9] = hop * np.array(column)
    return h


def d_like_levels(h, overlap=None):
    """Levels richest in z2, in (xz, yz) and in (xy, x2-y2); d weights."""
    values, vectors = eigh(h, overlap)
    found, weights = [], []
    for group in ([4], [5, 6], [7, 8]):
        weight = (vectors[group] ** 2).sum(axis=0)
        best = int(np.argmax(weight))
        found.append(values[best])
        weights.append(weight[best])
    return values, np.array(found), np.array(weights)


# ---------------- one-electron levels ----------------
H = sandwich_matrix()
levels, (a1g, e1g_star, e2g), d_weights = d_like_levels(H)
assert np.allclose(levels, np.linalg.eigvalsh(sandwich_matrix(twist=0.0)))
ring_levels = np.linalg.eigvalsh(H[9:, 9:])
ring = [ALPHA + 2 * BETA * np.cos(2 * np.pi * m / 5) for m in range(3)]
assert np.allclose(ring_levels, np.sort(
    [ring[0]] * 2 + [ring[1]] * 4 + [ring[2]] * 4))

theta = np.arctan2(RADIUS, HEIGHT)
c, s = np.cos(theta), np.sin(theta)
t0 = np.sqrt(10) * (c * (3 * c**2 - 1) / 2 * V_PD_SIGMA
                    + np.sqrt(3) * c * s**2 * V_PD_PI)
t1 = np.sqrt(5) * (np.sqrt(3) * c**2 * s * V_PD_SIGMA
                   + s * (1 - 2 * c**2) * V_PD_PI)
t2 = np.sqrt(5) * (np.sqrt(3) / 2 * c * s**2 * V_PD_SIGMA
                   - c * s**2 * V_PD_PI)
ts = np.sqrt(10) * c * V_SP
for row, formula in ((3 + 1, t0), (5, t1), (6, t1), (7, t2), (8, t2), (0, ts)):
    assert np.isclose(np.linalg.norm(H[row, 9:]), abs(formula))


def two_level(ring_energy, coupling, sign):
    return ((E_D + ring_energy) / 2
            + sign * np.hypot((E_D - ring_energy) / 2, coupling))


assert np.isclose(e1g_star, two_level(ring[1], t1, +1))
assert np.isclose(e2g, two_level(ring[2], t2, -1))
a1g_root = brentq(lambda e: e - ring[0] - t0**2 / (e - E_D)
                  - ts**2 / (e - E_S), E_D + 1e-6, E_S - 1e-6)
assert np.isclose(a1g, a1g_root)
a1g_without_s = d_like_levels(sandwich_matrix(v_sp=0.0))[1][0]
assert E_D < a1g < a1g_without_s
assert np.allclose(levels[6:9], np.sort([e2g, e2g, a1g]))
assert levels[5] < e2g < E_D and levels[9] > a1g
assert abs(a1g) < abs(e2g) < e1g_star

bond12 = 2 * (levels[:6].sum() - ring_levels[:6].sum())
frontier_sum = levels[6:9].sum() - 3 * E_D
bond15 = bond12 + frontier_sum
bond18 = bond12 + 2 * frontier_sum
bond20 = bond18 + 2 * (e1g_star - E_D)
assert bond12 / bond15 > 0.85 and bond15 / bond18 > 0.85
assert bond20 > bond18

# ---------------- repulsion integrals by angular quadrature ----------------
x, wx = np.polynomial.legendre.leggauss(7)
phis = 2 * np.pi * np.arange(12) / 12
points = np.array([[np.sqrt(1 - z*z) * np.cos(p), np.sqrt(1 - z*z) * np.sin(p),
                    z] for z in x for p in phis])
area = np.repeat(wx, 12) * 2 * np.pi / 12
d_values = np.sqrt(15 / (8 * np.pi)) * np.einsum(
    'gi,aij,gj->ag', points, Q, points)
assert np.allclose((d_values * area) @ d_values.T, np.eye(5))
pairs = (d_values[:, None] * d_values[None] * area).reshape(25, -1)
cosines = points @ points.T
unit_integrals = []
for k in (0, 2, 4):
    legendre = np.polynomial.legendre.legval(cosines, np.eye(5)[k])
    unit_integrals.append((pairs @ legendre @ pairs.T).reshape(5, 5, 5, 5))


def repulsion(b, cc):
    """Charge-cloud integrals (ab|cd), with Racah A set to zero."""
    slater = (1.4 * cc, 49 * b + 7 * cc, 12.6 * cc)
    return sum(f * u for f, u in zip(slater, unit_integrals))


B, C = RACAH_B, RACAH_C
eri = repulsion(B, C)
for p, q, coulomb, exchange in ((0, 3, -4*B + C, 4*B + C),
                                (0, 4, -4*B + C, 4*B + C),
                                (3, 4, 4*B + C, C)):
    assert np.isclose(eri[p, p, q, q], coulomb)
    assert np.isclose(eri[p, q, p, q], exchange)
for p in range(5):
    assert np.isclose(eri[p, p, p, p], 4*B + 3*C)

# ---------------- three electrons in d orbitals ----------------
SPIN = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
        np.diag([1, -1]) / 2]


class ThreeElectrons:
    def __init__(self, orbitals):
        self.orbitals = list(orbitals)
        self.m = m = 2 * len(self.orbitals)
        dets = list(combinations(range(m), 3))
        self.basis = np.zeros((m**3, len(dets)))
        for column, det in enumerate(dets):
            for perm in permutations(range(3)):
                sign = np.linalg.det(np.eye(3)[list(perm)])
                i, j, k = (det[n] for n in perm)
                self.basis[(i * m + j) * m + k, column] = sign / np.sqrt(6)
        s2 = sum(o @ o for o in (self.lift(np.kron(
            np.eye(len(self.orbitals)), sp)) for sp in SPIN)).real
        values, vectors = np.linalg.eigh(s2)
        self.quartet = vectors[:, np.isclose(values, 3.75)]
        self.doublet = vectors[:, np.isclose(values, 0.75)]
        assert (self.quartet.shape[1] + self.doublet.shape[1] == len(dets))

    def lift(self, operator):
        """Sum over electrons or pairs; three of each for three electrons."""
        size = operator.shape[0]
        moved = operator @ self.basis.reshape(size, -1)
        return 3 * self.basis.T @ moved.reshape(self.basis.shape)

    def hamiltonian(self, energies, b, cc):
        o = self.orbitals
        one = np.kron(np.diag(np.array(energies)[o]), np.eye(2))
        g = repulsion(b, cc)[np.ix_(o, o, o, o)]
        two = np.einsum('abcd,st,uv->ascubtdv', g, np.eye(2), np.eye(2))
        return self.lift(one) + self.lift(two.reshape(self.m**2, self.m**2))

    def terms(self, energies, b=RACAH_B, cc=RACAH_C):
        h = self.hamiltonian(energies, b, cc)
        return [np.linalg.eigvalsh(v.T @ h @ v)
                for v in (self.quartet, self.doublet)]


def d_energies(a, e1, e2):
    return [a, e1, e1, e2, e2]


frontier = ThreeElectrons([0, 3, 4])
full = ThreeElectrons(range(5))
delta = a1g - e2g
quartets, doublets = frontier.terms(d_energies(a1g, e1g_star, e2g))
assert np.allclose(quartets, a1g + 2 * e2g - 12 * B)
mixed = np.linalg.eigvalsh([[delta + 4*B + 4*C, 4*B + C],
                            [4*B + C, -delta + 24*B + 4*C]])
expected = np.sort([4*B + 3*C] * 4 + [12*B + 3*C] * 2 + [4*B + 5*C] * 2
                   + [mixed[0]] * 4 + [mixed[1]] * 4)
assert np.allclose(doublets - quartets[0], expected)

half_width = np.sqrt((14*B + 4*C)**2 - (4*B + C)**2)
low_edge, high_edge = 10*B - half_width, 10*B + half_width
for gap, quartet_lowest in ((low_edge - .01, False), (low_edge + .01, True),
                            (high_edge - .01, True), (high_edge + .01, False)):
    q_test, d_test = frontier.terms(d_energies(gap, 0.0, 0.0))
    assert (q_test[0] < d_test[0]) == quartet_lowest
assert low_edge < delta < high_edge

# Without repulsion the lowest filling is a doublet, e2g with three electrons.
q_free, d_free = frontier.terms(d_energies(a1g, e1g_star, e2g), 0.0, 0.0)
free_gap = d_free[0] - q_free[0]
assert np.isclose(free_gap, -delta) and free_gap < 0


def full_gap(d_levels, scale=1.0):
    q_all, d_all = full.terms(d_energies(*d_levels), scale * B, scale * C)
    assert q_all[3] - q_all[0] < 1e-8 < q_all[4] - q_all[0]
    return d_all[0] - q_all[0], q_all, d_all


main_levels = (a1g, e1g_star, e2g)
gap_full, q_full, d_full = full_gap(main_levels)
assert gap_full > 0

# ---------------- size of neglected effects ----------------
S = np.eye(19)
S[:9, 9:] = -H[:9, 9:] / OVERLAP_SCALE
S[9:, :9] = S[:9, 9:].T
cases = []
for name, matrix, overlap in (
        ("with overlap", H, S),
        ("coupling -20%", sandwich_matrix(hop=0.8), None),
        ("coupling +20%", sandwich_matrix(hop=1.2), None)):
    found = d_like_levels(matrix, overlap)[1]
    cases.append((name, found, full_gap(found)[0]))
covalent_scale = d_weights.min()**2
covalent_gap = full_gap(main_levels, covalent_scale)[0]
assert covalent_gap > 0 and all(case[2] > 0 for case in cases)

angular = []
for axis in np.eye(3):
    turn = np.cross(axis, np.eye(3)).T
    angular.append(1j * np.array([[np.trace(qa @ (turn @ qb - qb @ turn))
                                   for qb in Q] for qa in Q]))
lx, ly, lz = angular
assert np.allclose(lx @ ly - ly @ lx, 1j * lz)
assert np.allclose(lx @ lx + ly @ ly + lz @ lz, 6 * np.eye(5))
spin_orbit = ZETA * sum(np.kron(l, sp) for l, sp in zip(angular, SPIN))
so_levels = np.linalg.eigvalsh(
    full.hamiltonian(d_energies(*main_levels), B, C) + full.lift(spin_orbit))
zero_field = so_levels[2] - so_levels[0]
kT = constants.k * TEMPERATURE / constants.e
assert np.isclose(so_levels[0], so_levels[1], atol=1e-9)
assert np.isclose(so_levels[2], so_levels[3], atol=1e-9)
assert zero_field < kT
all_levels = np.concatenate([q_full, d_full]) - q_full[0]
boltzmann = np.exp(-all_levels / kT)
excited_fraction = boltzmann[all_levels > 1e-6].sum() / boltzmann.sum()
assert excited_fraction < 1e-3

# ---------------- printed numbers ----------------
metal_electrons = 23 - 18                 # vanadium outside the argon core
print("valence electrons, 5 + 2*5:", metal_electrons + 2 * 5)
print(f"ring height, radius: {HEIGHT}, {RADIUS} angstrom")
print(f"theta: {np.degrees(theta):.1f} degrees")
print(f"alpha, beta: {ALPHA}, {BETA} eV")
print(f"metal d, s, p energies: {E_D}, {E_S}, {E_P} eV")
print(f"V pd sigma, pi: {V_PD_SIGMA}, {V_PD_PI} eV")
print(f"V sp; V pp sigma, pi: {V_SP}; {V_PP_SIGMA}, {V_PP_PI} eV")
print(f"Racah B, C: {B}, {C} eV")
print("ring levels m=0,1,2:", ", ".join(f"{e:.3f}" for e in ring), "eV")
print(f"|t0|, |t1|, |t2|: {abs(t0):.3f}, {abs(t1):.3f}, {abs(t2):.3f} eV")
print(f"|ts|: {abs(ts):.3f} eV")
print("six bonding levels:", ", ".join(f"{e:.3f}" for e in levels[:6]), "eV")
print(f"e2g level: {e2g:.3f} eV")
print(f"a1g level: {a1g:.3f} eV")
print(f"a1g level without metal s: {a1g_without_s:.3f} eV")
print(f"e1g antibonding level: {e1g_star:.3f} eV")
print("d weights a1g, e1g*, e2g:", ", ".join(f"{w:.3f}" for w in d_weights))
for count, energy in ((12, bond12), (15, bond15), (18, bond18), (20, bond20)):
    print(f"orbital binding, {count} electrons: {energy:.2f} eV")
print(f"share of 15-electron binding at 12: {100*bond12/bond15:.1f} %")
print(f"share of 18-electron binding at 15: {100*bond15/bond18:.1f} %")
print(f"gap D = a1g - e2g: {delta:.3f} eV")
print(f"quartet window for D, frontier only: {low_edge:.3f} to {high_edge:.3f} eV")
print(f"doublet - quartet, no repulsion: {free_gap:.3f} eV")
print(f"4B+3C, 12B+3C, 4B+5C: {4*B+3*C:.2f}, {12*B+3*C:.2f}, {4*B+5*C:.2f} eV")
print(f"two mixed doublets above quartet: {mixed[0]:.3f}, {mixed[1]:.3f} eV")
print(f"doublet - quartet, frontier only: {doublets[0]-quartets[0]:.3f} eV")
print(f"doublet - quartet, five d orbitals: {gap_full:.3f} eV")
kj = gap_full * constants.e * constants.N_A / 1000
print(f"the same gap: {kj:.0f} kJ/mol")
print(f"spin-only moment for S=3/2: {2*np.sqrt(1.5*2.5):.3f} Bohr magnetons")
print(f"overlap scale: {OVERLAP_SCALE} eV")
for name, found, gap in cases:
    print(f"{name}: a1g {found[0]:.3f}, e1g* {found[1]:.3f}, "
          f"e2g {found[2]:.3f}, doublet gap {gap:.3f} eV")
print(f"covalent factor on B and C: {covalent_scale:.3f}")
print(f"doublet gap with that factor: {covalent_gap:.3f} eV")
print(f"spin-orbit parameter: {ZETA} eV")
print(f"zero-field splitting of quartet: {zero_field:.2e} eV")
print(f"temperature: {TEMPERATURE:.0f} K, kT: {kT:.4f} eV")
print(f"thermal fraction outside quartet: {excited_fraction:.1e}")
print("done: every assertion held")
```

It prints:

```
valence electrons, 5 + 2*5: 15
ring height, radius: 1.9, 1.2 angstrom
theta: 32.3 degrees
alpha, beta: -2.0, -2.5 eV
metal d, s, p energies: 0.0, 3.0, 5.0 eV
V pd sigma, pi: -1.6, 0.8 eV
V sp; V pp sigma, pi: 1.5; 1.5, -0.5 eV
Racah B, C: 0.07, 0.3 eV
ring levels m=0,1,2: -7.000, -3.545, 2.045 eV
|t0|, |t1|, |t2|: 1.392, 2.776, 1.178 eV
|ts|: 4.011 eV
six bonding levels: -8.610, -7.682, -5.066, -5.066, -3.998, -3.998 eV
e2g level: -0.538 eV
a1g level: 0.151 eV
a1g level without metal s: 0.267 eV
e1g antibonding level: 1.521 eV
d weights a1g, e1g*, e2g: 0.966, 0.769, 0.828
orbital binding, 12 electrons: -12.48 eV
orbital binding, 15 electrons: -13.40 eV
orbital binding, 18 electrons: -14.33 eV
orbital binding, 20 electrons: -11.29 eV
share of 15-electron binding at 12: 93.1 %
share of 18-electron binding at 15: 93.6 %
gap D = a1g - e2g: 0.689 eV
quartet window for D, frontier only: -1.401 to 2.801 eV
doublet - quartet, no repulsion: -0.689 eV
4B+3C, 12B+3C, 4B+5C: 1.18, 1.74, 1.78 eV
two mixed doublets above quartet: 1.600, 2.760 eV
doublet - quartet, frontier only: 1.180 eV
doublet - quartet, five d orbitals: 1.208 eV
the same gap: 117 kJ/mol
spin-only moment for S=3/2: 3.873 Bohr magnetons
overlap scale: 15.0 eV
with overlap: a1g 0.153, e1g* 1.808, e2g -0.508, doublet gap 1.206 eV
coupling -20%: a1g 0.116, e1g* 1.069, e2g -0.368, doublet gap 1.217 eV
coupling +20%: a1g 0.181, e1g* 2.001, e2g -0.722, doublet gap 1.202 eV
covalent factor on B and C: 0.591
doublet gap with that factor: 0.709 eV
spin-orbit parameter: 0.02 eV
zero-field splitting of quartet: 8.22e-04 eV
temperature: 400 K, kT: 0.0345 eV
thermal fraction outside quartet: 6.0e-16
done: every assertion held
```
